# Negative Effective Repulsion at a Defect with a Relaxing Lattice: a program that tests the result

```python
"""
Anderson's one-orbital defect with a linearly coupled lattice coordinate x:
  H = eps*n + U*n_up*n_dn + p^2/(2M) + k*x^2/2 - lam*x*n,   n = n_up + n_dn
Result under test: the relaxed energies E(n) obey
  E(0) + E(2) - 2 E(1) = U_eff = U - lam^2/k,
which is negative when lam^2/k > U.
eps: orbital energy (eV, from the silicon conduction-band edge)
U: repulsion at frozen lattice (eV); lam: coupling (eV/nm)
k: spring constant (eV/nm^2); M: effective mass of the coordinate
mu: chemical potential (eV). The parameters are rough model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar

e = const.e
kB = const.k / e
hbar_eVs = const.hbar / e

eps, U, lam, k = 1.9, 2.0, 60.0, 1200.0
mass_u, T = 28.0, 300.0
kT = kB * T


def static_energy(x, n, eps=eps, U=U, lam=lam, k=k, bias=0.0):
    """Energy at frozen coordinate x; bias is a force independent of n."""
    return (eps * n + U * (n == 2) + 0.5 * k * x**2
            - lam * x * n - bias * x)


def lowest(function, low=-0.3, high=0.6):
    found = minimize_scalar(function, bounds=(low, high), method="bounded",
                            options={"xatol": 1e-10, "maxiter": 500})
    return found.x, found.fun


def second_difference(energies):
    return energies[0] + energies[2] - 2 * energies[1]


def relaxed_energies(**parameters):
    return [lowest(lambda x: static_energy(x, n, **parameters))[1]
            for n in range(3)]


# Relaxed repulsion by numerical minimization, for many parameter sets
rng = np.random.default_rng(4)
for _ in range(30):
    p = dict(eps=rng.uniform(-2, 2), U=rng.uniform(0, 4),
             lam=rng.uniform(10, 80), k=rng.uniform(500, 2000),
             bias=rng.uniform(-20, 20))
    numeric = second_difference(relaxed_energies(**p))
    assert abs(numeric - (p["U"] - p["lam"]**2 / p["k"])) < 1e-7

# At a frozen lattice the repulsion stays U
for x in (-0.05, 0.0, 0.03, 0.1):
    frozen = second_difference([static_energy(x, n) for n in range(3)])
    assert abs(frozen - U) < 1e-10

# Operator identity behind the displaced-oscillator form
n_up, n_dn = np.diag([0, 1, 0, 1]), np.diag([0, 0, 1, 1])
n_op = n_up + n_dn
assert np.array_equal(n_op @ n_op, n_op + 2 * n_up @ n_dn)

# Worked example: minima and levels
minima = [lowest(lambda x: static_energy(x, n)) for n in range(3)]
x_min = [m[0] for m in minima]
E = [m[1] for m in minima]
shift = lam**2 / k
U_eff = U - shift
E_relax = shift / 2
for n in range(3):
    assert abs(x_min[n] - lam * n / k) < 1e-6
    formula = eps * n + U * n * (n - 1) / 2 - lam**2 * n**2 / (2 * k)
    assert abs(E[n] - formula) < 1e-8
level_01, level_12 = E[1] - E[0], E[2] - E[1]
pair_level = (E[2] - E[0]) / 2
assert abs(level_01 - (eps - shift / 2)) < 1e-7
assert abs(level_12 - (eps + U - 1.5 * shift)) < 1e-7
assert abs(pair_level - (eps + U / 2 - shift)) < 1e-7


def vertical(x, n):
    return static_energy(x, n + 1) - static_energy(x, n)


add_first, add_second = vertical(x_min[0], 0), vertical(x_min[1], 1)
remove_first, remove_second = vertical(x_min[1], 0), vertical(x_min[2], 1)
assert abs(add_first - remove_first - shift) < 1e-5
assert abs(add_second - remove_second - shift) < 1e-5

# Ground-state occupation while the chemical potential is scanned
mu_scan = np.linspace(-4, 6, 20001)


def ground_occupation(energies):
    grand = np.array([energies[n] - n * mu_scan for n in range(3)])
    return grand.argmin(axis=0)


occupation = ground_occupation(E)
assert not np.any(occupation == 1)
jump = mu_scan[np.argmax(occupation == 2)]
assert abs(jump - pair_level) < 1e-3
U_large = 4.0
window = (np.sum(ground_occupation(relaxed_energies(U=U_large)) == 1)
          * (mu_scan[1] - mu_scan[0]))
assert abs(window - (U_large - shift)) < 2e-3

# Quantum lattice: diagonalize the oscillator for each occupation
M = mass_u * const.atomic_mass
omega = np.sqrt(k * e / 1e-18 / M)
quantum = hbar_eVs * omega
x_zero = np.sqrt(const.hbar / (2 * M * omega)) * 1e9
size = 500
ladder = np.arange(size)
levels, states = [], []
for n in range(3):
    diagonal = quantum * (ladder + 0.5) + eps * n + U * (n == 2)
    off_diagonal = -lam * n * x_zero * np.sqrt(ladder[1:])
    values, vectors = eigh_tridiagonal(diagonal, off_diagonal)
    levels.append(values)
    states.append(vectors)
U_eff_quantum = second_difference([v[0] for v in levels])
assert abs(U_eff_quantum - U_eff) < 1e-8
for n in range(3):
    assert np.allclose(np.diff(levels[n][:15]), quantum, atol=1e-8)
# Lattice energy left behind by a vertical capture from the vibrational
# ground state of the empty defect
deposited = np.sum(states[1][0, :]**2 * ladder) * quantum
assert abs(deposited - E_relax) < 1e-6


# Thermal occupation from sums over the computed quantum levels
def probabilities(mu):
    weights = []
    for n, spin_weight in enumerate((1, 2, 1)):
        exponent = -(levels[n] - mu * n - levels[0][0]) / kT
        weights.append(spin_weight * np.exp(exponent).sum())
    return np.array(weights) / sum(weights)


single_fraction = probabilities(pair_level)[1]
single_formula = 1 / (1 + np.exp(-U_eff / (2 * kT)))
assert abs(single_fraction / single_formula - 1) < 1e-5
offset = 0.05
mean_n = probabilities(pair_level + offset) @ np.arange(3)
assert abs(mean_n - 2 / (1 + np.exp(-2 * offset / kT))) < 1e-5

# Barrier for two singly occupied sites -> one empty and one doubly occupied
scale = lam / k


def before(u):
    return static_energy(scale * u[0], 1) + static_energy(scale * u[1], 1)


def after(u):
    return static_energy(scale * u[0], 0) + static_energy(scale * u[1], 2)


crossing = minimize(before, [0.8, 1.1], method="SLSQP",
                    constraints={"type": "eq",
                                 "fun": lambda u: after(u) - before(u)},
                    options={"ftol": 1e-13, "maxiter": 300})
assert crossing.success
pair_barrier = crossing.fun - 2 * E[1]
assert abs(pair_barrier - k * U**2 / (4 * lam**2)) < 1e-5

# Neglected effect: spring constant k*(1 + beta*n), with lam and k defined at
# the empty-defect minimum x = 0; the change of U_eff depends on this origin


def U_eff_spring(beta):
    return second_difference([
        lowest(lambda x: static_energy(x, n, k=k * (1 + beta * n)))[1]
        for n in range(3)])


beta = 0.05
U_eff_hard, U_eff_soft = U_eff_spring(beta), U_eff_spring(-beta)
beta_flip = brentq(U_eff_spring, 0.0, 0.5)


# Neglected effect: elastic energy k*x^2/2*(1 + c*x/x2), x2 = 2*lam/k, with
# lam and k defined at x = 0; the change of U_eff depends on this origin
def U_eff_cubic(c):
    x2 = 2 * lam / k
    return second_difference([
        lowest(lambda x: static_energy(x, n) + 0.5 * k * c * x**3 / x2,
               -0.05, 0.2)[1] for n in range(3)])


cubic = 0.1
U_eff_cubic_hard, U_eff_cubic_soft = U_eff_cubic(cubic), U_eff_cubic(-cubic)

# Neglected effect: image charge in silicon, by integrating the force
distance = 1.5
kappa_ox, kappa_si = 3.9, 11.7
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9
reflect = (kappa_si - kappa_ox) / (kappa_si + kappa_ox)
image_energy = -quad(lambda z: coulomb * reflect / (kappa_ox * (2 * z)**2),
                     distance, np.inf)[0]
image_shift = second_difference([image_energy * q**2 for q in (1, 0, -1)])

# Neglected effect: oxide field (1 MV/cm = 0.1 V/nm)
field_MV_cm = 5.0
field = 0.1 * field_MV_cm
level_shift = field * distance
field_shift = second_difference(relaxed_energies(lam=lam + field)) - U_eff

# Neglected effect: attraction of two oppositely charged sites
separation = 3.0
attraction = -coulomb / (kappa_ox * separation)

# Neglected effect: tunnelling to silicon, and the capture time it implies
barrier_ox, mass_ratio, width_contact = 3.1, 0.5, 1.0
decay = np.sqrt(2 * mass_ratio * const.m_e * barrier_ox * e) / const.hbar * 1e-9
width = width_contact * np.exp(-2 * decay * distance)
x_cross = brentq(lambda x: static_energy(x, 1) - static_energy(x, 0), 0, 0.1)
capture_barrier = static_energy(x_cross, 0)
assert abs(capture_barrier - eps**2 / (4 * E_relax)) < 1e-8


def capture_time(temperature):
    """Golden-rule time for the first electron, both spins, mu = pair level.
    Only electrons from the silicon conduction band (above zero) are counted."""
    thermal = kB * temperature
    start, end = np.arange(60), np.arange(220)
    population = np.exp(-start * quantum / thermal)
    population /= population.sum()
    overlap = states[1][:60, :220]**2
    electron = level_01 + (end[None, :] - start[:, None]) * quantum
    fermi = 1 / (np.exp((electron - pair_level) / thermal) + 1)
    supply = np.where(electron >= 0, fermi, 0.0)
    rate = 2 * width / hbar_eVs * np.sum(population[:, None] * overlap * supply)
    return 1 / rate


time_300, time_400 = capture_time(300.0), capture_time(400.0)


def show(label, value, unit="", digits=".4f"):
    print(f"{label}: {value + 0.0:{digits}} {unit}".rstrip())


show("orbital energy eps above Si band edge", eps, "eV", ".2f")
show("frozen-lattice repulsion U", U, "eV", ".2f")
show("coupling lambda", lam, "eV/nm", ".1f")
show("spring constant k", k, "eV/nm^2", ".0f")
show("effective mass", mass_u, "u", ".0f")
show("temperature", T, "K", ".0f")
show("thermal energy kB*T", kT, "eV", ".5f")
show("displacement x1", x_min[1], "nm")
show("displacement x2", x_min[2], "nm")
show("lambda^2/k", shift, "eV")
show("one-electron relaxation energy", E_relax, "eV")
show("U_eff from formula", U_eff, "eV")
show("U_eff from minimization", second_difference(E), "eV")
show("U_eff from quantum diagonalization", U_eff_quantum, "eV")
show("relaxed energy E(1)", E[1], "eV")
show("relaxed energy E(2)", E[2], "eV")
show("thermal level 0/1", level_01, "eV")
show("thermal level 1/2", level_12, "eV")
show("pair level", pair_level, "eV")
show("vertical: add first electron at x0", add_first, "eV")
show("vertical: remove it at x1", remove_first, "eV")
show("vertical: add second electron at x1", add_second, "eV")
show("vertical: remove it at x2", remove_second, "eV")
show("comparison case U", U_large, "eV", ".1f")
show("its n=1 window in mu", window, "eV", ".3f")
show("vibrational quantum", quantum, "eV")
show("lattice energy after vertical capture", deposited, "eV")
show("n=1 fraction at pair level, 300 K", single_fraction, "", ".2e")
show("offset of mu above pair level", offset, "eV", ".2f")
show("mean occupation at that offset", mean_n)
show("disproportionation barrier", pair_barrier, "eV")
show("spring change per electron", 100 * beta, "%", ".0f")
show("U_eff with spring hardening", U_eff_hard, "eV", ".3f")
show("U_eff with spring softening", U_eff_soft, "eV", ".3f")
show("hardening per electron for U_eff=0", 100 * beta_flip, "%", ".1f")
show("cubic relative to harmonic energy at x2", 100 * cubic, "%", ".0f")
show("U_eff with cubic hardening", U_eff_cubic_hard, "eV", ".3f")
show("U_eff with cubic softening", U_eff_cubic_soft, "eV", ".3f")
show("distance to silicon", distance, "nm", ".1f")
show("relative permittivity SiO2 (rough)", kappa_ox, "", ".1f")
show("relative permittivity Si (rough)", kappa_si, "", ".1f")
show("image-charge change of U_eff", image_shift, "eV", ".3f")
show("oxide field", field_MV_cm, "MV/cm", ".1f")
show("size of level shift by field", level_shift, "eV", ".3f")
show("field change of U_eff, electron pushed to +x", field_shift, "eV", ".3f")
show("separation of two charged sites", separation, "nm", ".1f")
show("their attraction", attraction, "eV", ".3f")
show("Si-SiO2 electron barrier (rough)", barrier_ox, "eV", ".1f")
show("tunnelling mass (rough)", mass_ratio, "m_e", ".1f")
show("level width at contact (rough)", width_contact, "eV", ".1f")
show("amplitude decay constant", decay, "1/nm", ".2f")
show("tunnelling width of level", width, "eV", ".1e")
show("classical capture barrier from band edge", capture_barrier, "eV", ".3f")
show("first-capture time, 300 K", time_300, "s", ".0e")
show("first-capture time, 400 K", time_400, "s", ".0e")
print("all assertions hold")
```

Output:

```
orbital energy eps above Si band edge: 1.90 eV
frozen-lattice repulsion U: 2.00 eV
coupling lambda: 60.0 eV/nm
spring constant k: 1200 eV/nm^2
effective mass: 28 u
temperature: 300 K
thermal energy kB*T: 0.02585 eV
displacement x1: 0.0500 nm
displacement x2: 0.1000 nm
lambda^2/k: 3.0000 eV
one-electron relaxation energy: 1.5000 eV
U_eff from formula: -1.0000 eV
U_eff from minimization: -1.0000 eV
U_eff from quantum diagonalization: -1.0000 eV
relaxed energy E(1): 0.4000 eV
relaxed energy E(2): -0.2000 eV
thermal level 0/1: 0.4000 eV
thermal level 1/2: -0.6000 eV
pair level: -0.1000 eV
vertical: add first electron at x0: 1.9000 eV
vertical: remove it at x1: -1.1000 eV
vertical: add second electron at x1: 0.9000 eV
vertical: remove it at x2: -2.1000 eV
comparison case U: 4.0 eV
its n=1 window in mu: 1.001 eV
vibrational quantum: 0.0423 eV
lattice energy after vertical capture: 1.5000 eV
n=1 fraction at pair level, 300 K: 3.98e-09
offset of mu above pair level: 0.05 eV
mean occupation at that offset: 1.9591
disproportionation barrier: 0.3333 eV
spring change per electron: 5 %
U_eff with spring hardening: -0.597 eV
U_eff with spring softening: -1.509 eV
hardening per electron for U_eff=0: 15.1 %
cubic relative to harmonic energy at x2: 10 %
U_eff with cubic hardening: -0.640 eV
U_eff with cubic softening: -1.629 eV
distance to silicon: 1.5 nm
relative permittivity SiO2 (rough): 3.9
relative permittivity Si (rough): 11.7
image-charge change of U_eff: -0.062 eV
oxide field: 5.0 MV/cm
size of level shift by field: 0.750 eV
field change of U_eff, electron pushed to +x: -0.050 eV
separation of two charged sites: 3.0 nm
their attraction: -0.123 eV
Si-SiO2 electron barrier (rough): 3.1 eV
tunnelling mass (rough): 0.5 m_e
level width at contact (rough): 1.0 eV
amplitude decay constant: 6.38 1/nm
tunnelling width of level: 4.9e-09 eV
classical capture barrier from band edge: 0.602 eV
first-capture time, 300 K: 2e+05 s
first-capture time, 400 K: 3e+02 s
all assertions hold
```
